# Ground-level rise when an InGaAs film loses one monolayer: a program that tests the result

```python
"""
Result under test: thinning a hard-wall film of width L by d raises its
ground level E1 = pi^2 hbar^2/(2 m L^2) by 2*E1*d/L to first order in d/L.
L: film width, d: monolayer thickness, m: effective mass in units of m0.
Energies in eV, lengths in nm, fields in V/nm; energy zero at the film's
mid-plane band edge. Corrections sized: band nonparabolicity, finite oxide
barrier, gate field, temperature, filling, other valleys and tunnelling.
Material data other than L, d and m are rough typical values, except the
L-valley confinement mass, which is about twice a realistic value.
"""
import numpy as np
from scipy import constants as const
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq

SCALE = const.hbar**2 / (2 * const.m_e) / const.e * 1e18  # eV nm^2

width, layer, mass = 5.0, 0.29, 0.043
gap = 0.74               # eV, rough
barrier = 2.3            # eV, rough, oxide above film band edge
oxide_mass = 0.2         # m0, rough
oxide_thickness = 4.0    # nm
field = 0.05             # V/nm, equal to 0.5 MV/cm
eps_film, eps_oxide = 14.0, 9.0   # rough
valley_offset, valley_mass = 0.5, 0.2  # L valley: eV, rough; m0, about twice realistic
temperature = 300.0      # K
thin = width - layer


def hard_level(length, m=mass):
    return np.pi**2 * SCALE / (m * length**2)


def grid_levels(length, m, wall=0.0, m_wall=1.0, pad=0.0, tilt=0.0,
                count=1, step=0.005):
    """Finite-volume levels; the wave vanishes at the outer grid ends."""
    cells = round((length + 2 * pad) / step)
    middle = (np.arange(cells) + 0.5) * step
    inside = (middle > pad) & (middle < pad + length)
    inverse_mass = np.where(inside, 1 / m, 1 / m_wall)
    potential = np.where(inside, 0.0, wall)
    potential = potential + tilt * (middle - pad - length / 2)
    hop = SCALE * inverse_mass / step**2
    diagonal = hop[:-1] + hop[1:] + (potential[:-1] + potential[1:]) / 2
    return eigh_tridiagonal(diagonal, -hop[1:-1], eigvals_only=True,
                            select='i', select_range=(0, count - 1))


def two_band_level(length):
    """Positive root of E*(1 + E/gap) = parabolic hard-wall level."""
    return gap / 2 * (np.sqrt(1 + 4 * hard_level(length) / gap) - 1)


def finite_level(length, m_wall, nonparabolic):
    """Ground level from continuity of wave and of slope/mass."""
    def mismatch(energy):
        m = mass * (1 + energy / gap) if nonparabolic else mass
        k = np.sqrt(m * energy / SCALE)
        kappa = np.sqrt(m_wall * (barrier - energy) / SCALE)
        return k * length / 2 - np.arctan(m * kappa / (m_wall * k))
    return brentq(mismatch, 1e-7, barrier - 1e-9, xtol=1e-13)


# Hard-wall level, slope and curvature against removal of grid points
level = hard_level(width)
first_order = 2 * level * layer / width
second_term = 3 * level * (layer / width)**2
full_rise = hard_level(thin) - level
grid_two = grid_levels(width, mass, count=2)
grid_base = grid_two[0]
grid_rise = grid_levels(thin, mass)[0] - grid_base
assert abs(grid_base / level - 1) < 1e-5
assert abs(grid_rise / full_rise - 1) < 1e-4
small = 0.01
slope = (grid_levels(width + small, mass)[0]
         - grid_levels(width - small, mass)[0]) / (2 * small)
assert abs(slope / (-2 * level / width) - 1) < 1e-4
wide_step = 0.1
curvature = (grid_levels(width + wide_step, mass)[0]
             + grid_levels(width - wide_step, mass)[0]
             - 2 * grid_base) / wide_step**2
# The finite difference itself has a relative error near 7e-4
assert abs(curvature / (6 * level / width**2) - 1) < 2e-3
assert 0.038 < first_order < 0.042
assert grid_rise > first_order

# Two-band dispersion against diagonalization of its 2 by 2 matrix
for length in (width, thin):
    coupling = np.sqrt(gap * SCALE / mass) * np.pi / length
    matrix = np.array([[0.0, coupling], [coupling, -gap]])
    assert abs(np.linalg.eigvalsh(matrix)[-1] - two_band_level(length)) < 1e-10
band_level = two_band_level(width)
band_rise = two_band_level(thin) - band_level
assert band_rise < full_rise

# Finite-barrier roots against a grid with position-dependent mass
cases = {}
for name, m_wall, nonparabolic in (
        ("finite wall, oxide mass", oxide_mass, False),
        ("finite wall, film mass in oxide", mass, False),
        ("finite wall + two-band film", oxide_mass, True)):
    roots = []
    for length in (width, thin):
        root = finite_level(length, m_wall, nonparabolic)
        m_film = mass * (1 + root / gap) if nonparabolic else mass
        check = grid_levels(length, m_film, barrier, m_wall, oxide_thickness)[0]
        assert abs(check - root) < 1e-4
        roots.append(root)
    cases[name] = (roots[0], roots[1] - roots[0])
    assert cases[name][1] < full_rise

# Gate-field shift: tilted grid against second-order perturbation theory
stark = grid_levels(width, mass, tilt=field)[0] - grid_base
stark_formula = (-(15 - np.pi**2) * (field * width)**2
                 / (48 * np.pi**2 * level))
assert abs(stark / stark_formula - 1) < 0.02
field_rise = (grid_levels(thin, mass, tilt=field)[0]
              - grid_levels(width, mass, tilt=field)[0])

# Scope of the one-level, single-valley, closed-film picture
thermal = const.k * temperature / const.e
density = eps_film * const.epsilon_0 * field * 1e9 / const.e  # per m^2
filling = density * 1e-18 * 2 * np.pi * SCALE / mass
subband_gap = grid_two[1] - grid_two[0]
assert abs(subband_gap / (3 * level) - 1) < 1e-4
valley_level = valley_offset + hard_level(width, valley_mass)
valley_thin = valley_offset + hard_level(thin, valley_mass)
assert valley_level > level and valley_thin > hard_level(thin)
wall_energy = cases["finite wall, oxide mass"][0]
decay = np.sqrt(oxide_mass * (barrier - wall_energy) / SCALE)
tunnelling = np.exp(-2 * decay * oxide_thickness)

print(f"film width L: {width:.2f} nm")
print(f"removed monolayer d: {layer:.2f} nm")
print(f"remaining width: {thin:.2f} nm")
print(f"effective mass: {mass:.3f} m0")
print(f"hbar^2/(2 m0): {SCALE:.6f} eV nm^2")
print(f"ratio d/L: {layer / width:.4f}")
print(f"hard-wall E1 at L: {level:.4f} eV")
print(f"hard-wall E1 after thinning: {hard_level(thin):.4f} eV")
print(f"slope dE1/dL, grid: {slope:.4f} eV/nm")
print(f"first-order rise: {first_order * 1e3:.2f} meV")
print(f"first-order rise: {first_order * const.e / 1e-21:.3f} zJ")
print(f"second-order term: {second_term * 1e3:.2f} meV")
print(f"full hard-wall rise, formula: {full_rise * 1e3:.2f} meV")
print(f"full hard-wall rise, grid: {grid_rise * 1e3:.2f} meV")
print(f"full/first-order rise: {full_rise / first_order:.4f}")
print(f"rough band gap: {gap:.2f} eV")
print(f"two-band hard-wall level: {band_level:.4f} eV")
print(f"two-band hard-wall rise: {band_rise * 1e3:.2f} meV")
print(f"rough oxide barrier: {barrier:.2f} eV")
print(f"rough oxide mass: {oxide_mass:.2f} m0")
for name, (energy, rise) in cases.items():
    print(f"{name}, level: {energy:.4f} eV")
    print(f"{name}, rise: {rise * 1e3:.2f} meV")
print(f"gate field in film: {field * 10:.2f} MV/cm")
print(f"potential drop across film: {field * width:.3f} V")
print(f"hard-wall field shift of level, grid: {stark * 1e3:.2f} meV")
print(f"hard-wall field shift, second order: {stark_formula * 1e3:.2f} meV")
print(f"hard-wall rise with field: {field_rise * 1e3:.2f} meV")
print(f"temperature: {temperature:.0f} K")
print(f"thermal energy kT: {thermal * 1e3:.2f} meV")
print(f"first-order rise/kT: {first_order / thermal:.2f}")
print(f"rough permittivities, film and oxide: {eps_film:.0f}, {eps_oxide:.0f}")
print(f"sheet density for this field: {density * 1e-4:.2e} cm^-2")
print(f"parabolic band filling at 0 K: {filling:.3f} eV")
print(f"second minus first level, hard wall: {subband_gap:.3f} eV")
print(f"rough L-valley offset: {valley_offset:.2f} eV")
print(f"L-valley confinement mass, too heavy for this film: {valley_mass:.2f} m0")
print(f"L-valley level at L, too low with this mass: {valley_level:.3f} eV")
print(f"L-valley level after thinning, too low with this mass: {valley_thin:.3f} eV")
print(f"oxide field: {field * 10 * eps_film / eps_oxide:.2f} MV/cm")
print(f"oxide thickness: {oxide_thickness:.1f} nm")
print(f"wave decay length in oxide: {1 / decay:.3f} nm")
print(f"tunnelling factor, flat barrier: {tunnelling:.1e}")
print("tests ok")
```

Output:

```
film width L: 5.00 nm
removed monolayer d: 0.29 nm
remaining width: 4.71 nm
effective mass: 0.043 m0
hbar^2/(2 m0): 0.038100 eV nm^2
ratio d/L: 0.0580
hard-wall E1 at L: 0.3498 eV
hard-wall E1 after thinning: 0.3942 eV
slope dE1/dL, grid: -0.1399 eV/nm
first-order rise: 40.58 meV
first-order rise: 6.501 zJ
second-order term: 3.53 meV
full hard-wall rise, formula: 44.40 meV
full hard-wall rise, grid: 44.40 meV
full/first-order rise: 1.0943
rough band gap: 0.74 eV
two-band hard-wall level: 0.2591 eV
two-band hard-wall rise: 25.59 meV
rough oxide barrier: 2.30 eV
rough oxide mass: 0.20 m0
finite wall, oxide mass, level: 0.1550 eV
finite wall, oxide mass, rise: 13.26 meV
finite wall, film mass in oxide, level: 0.2230 eV
finite wall, film mass in oxide, rise: 22.00 meV
finite wall + two-band film, level: 0.1436 eV
finite wall + two-band film, rise: 11.86 meV
gate field in film: 0.50 MV/cm
potential drop across film: 0.250 V
hard-wall field shift of level, grid: -1.93 meV
hard-wall field shift, second order: -1.93 meV
hard-wall rise with field: 44.81 meV
temperature: 300 K
thermal energy kT: 25.85 meV
first-order rise/kT: 1.57
rough permittivities, film and oxide: 14, 9
sheet density for this field: 3.87e+12 cm^-2
parabolic band filling at 0 K: 0.215 eV
second minus first level, hard wall: 1.049 eV
rough L-valley offset: 0.50 eV
L-valley confinement mass, too heavy for this film: 0.20 m0
L-valley level at L, too low with this mass: 0.575 eV
L-valley level after thinning, too low with this mass: 0.585 eV
oxide field: 0.78 MV/cm
oxide thickness: 4.0 nm
wave decay length in oxide: 0.298 nm
tunnelling factor, flat barrier: 2.2e-12
tests ok
```
